# First-harmonic resonant excitation energy of N6+ along a silicon row

## Question

I want the beam energy at which the first harmonic of a silicon atomic row resonantly excites the $1s$–$2p$ transition of hydrogenlike nitrogen, N$^{6+}$. The ion is channelled parallel to a row with atomic spacing $d=3.84$ Å, and I am told to use the unperturbed transition energy.

My idea is that the ion passes atoms at the rate $v/d$, so I should set $hv/d$ equal to the transition energy. Two things stop me. The ion's clock runs slow, but the row is also contracted in the ion's frame. Do I apply one factor of $\gamma$, two, or do they cancel? And the row is static, so what supplies the energy? I would also like to know how far "unperturbed" can be trusted for an ion travelling so close to the atoms.

## Answer

There is one factor of $\gamma$, and the energy comes from the ion's own motion. I take a straight row, a constant velocity parallel to it, and the internal levels of the free ion.

### The transition energy

Use atomic units, with $\mu$ the reduced mass in electron masses. For a state with $l=n-1$, which covers both $1s$ and $2p$, try $u=r^n e^{-\kappa r}$ in

$$-\frac{u''}{2\mu}+\frac{l(l+1)}{2\mu r^2}u-\frac Zr u=Eu .$$

Differentiating twice gives

$$u''=\left[\frac{n(n-1)}{r^2}-\frac{2n\kappa}{r}+\kappa^2\right]u .$$

Since $l(l+1)=n(n-1)$, the $1/r^2$ terms cancel. The $1/r$ terms cancel if $\kappa=\mu Z/n$. What remains is $E_n=-\kappa^2/2\mu=-\mu Z^2/2n^2$. With $E_h$ the hartree energy,

$$\Delta E=\frac{\mu Z^2E_h}{2}\left(1-\frac14\right)=\frac38\,\mu Z^2E_h .$$

For $Z=7$ and $\mu=0.99996$ this is $\Delta E=499.99$ eV.

### What the moving ion feels

Let $V(\rho,z)$ be the potential energy of a charge $+e$ at distance $\rho$ from the row. It repeats with period $d$, so

$$V(\rho,z)=\sum_k V_k(\rho)\,e^{ikgz},\qquad g=\frac{2\pi}{d}.$$

The row is symmetric under $z\to-z$, hence $V_{-k}=V_k$. Adding the terms $k$ and $-k$ in $eE_z=-\partial V/\partial z$ gives

$$eE_z=\sum_{k\ge1}2kg\,V_k\sin(kgz).$$

In the laboratory the ion is at $z=vt$. Its proper time follows from the Lorentz transformation:

$$\tau=\gamma\left(t-\frac{vz}{c^2}\right)=\gamma t(1-\beta^2)=\frac t\gamma ,$$

with $\beta=v/c$. Therefore $z=\gamma v\tau$. The field component along the motion is the same in both frames, so the ion sees the angular frequencies

$$\omega_k=kg\gamma v .$$

The contracted row gives the same answer. In the ion's frame, atoms a distance $d/\gamma$ apart pass at speed $v$, one every $d/(\gamma v)$. Time dilation and length contraction are two descriptions of one factor, seen from two frames. Applying both would count it twice.

Setting $\hbar\omega_k=\Delta E$ gives

$$\boxed{\gamma\beta=\frac{\Delta E\,d}{k\,hc}}$$

### Where the energy comes from

A rigid, static crystal can take up momentum but no energy. Suppose it removes momentum $\hbar g$ from an ion of mass $M$, momentum $p=M\gamma v$ and total energy $E$. Afterwards the rest energy must be $Mc^2+\Delta E$, so

$$(Mc^2+\Delta E)^2=E^2-(p-\hbar g)^2c^2 .$$

Insert $E^2=M^2c^4+p^2c^2$, cancel $M^2c^4$, and divide by $2Mc^2$:

$$\Delta E+\frac{\Delta E^2}{2Mc^2}=\hbar g\gamma v-\frac{(\hbar g)^2}{2M}.$$

This is the condition above for $k=1$, plus two small recoil terms. Solving the conservation law numerically, without dropping them, raises the resonance by 18 eV per nucleon, which is negligible here. The total energy of the ion is unchanged: kinetic energy has become internal energy.

### The beam energy

From $\gamma^2(1-\beta^2)=1$ we have $\gamma^2=1+(\gamma\beta)^2$. For mass number $A=14$,

$$\frac TA=\frac{Mc^2}{A}\left[\sqrt{1+(\gamma\beta)^2}-1\right].$$

The mass $M$ is the atomic mass, 14.00307 u, less six electrons, so $Mc^2/A=931.479$ MeV. With $hc=12398.42$ eV Å and $k=1$,

$$\gamma\beta=\frac{499.990\times3.84}{12398.42}=0.15486,\qquad \gamma=1.011919,$$

$$\frac TA=931.479\times0.011919\ \text{MeV}=11.10\ \text{MeV}.$$

**The resonance lies at about 11.1 MeV per nucleon**, or 155 MeV for the whole ion. The speed is $4.59\times10^7$ m/s.

Your condition $hv/d=\Delta E$ with $T=Mv^2/2$ gives 11.17 MeV per nucleon. To see the difference, write $x=\gamma\beta$ and multiply numerator and denominator by $\sqrt{1+x^2}+1$:

$$\frac{\sqrt{1+x^2}-1}{x^2/2}=\frac{2}{\sqrt{1+x^2}+1}=\frac{2}{\gamma+1}.$$

The nonrelativistic value is thus about 0.6% too high relative to the relativistic one. For $x\ll1$, $T$ varies as $(\Delta E\,d/k)^2$; for $x\gg1$ it becomes proportional to $\Delta E\,d/k$. The second harmonic needs half the value of $\gamma\beta$ and is resonant at 2.79 MeV per nucleon, close to one quarter of the first.

### Does the first harmonic survive in the whole crystal?

The spacing 3.84 Å belongs to the $\langle110\rangle$ row, with $d=a/\sqrt2$ and cubic lattice constant $a=5.43$ Å. Neighbouring rows could in principle cancel the first harmonic, so consider the reciprocal vectors $(2\pi/a)(h_1,h_2,h_3)$. Their components along $[110]$ are

$$G_\parallel=\frac{2\pi}{a}\,\frac{h_1+h_2}{\sqrt2}.$$

The face-centred lattice allows indices that are all even or all odd, so $h_1+h_2$ is even. The smallest positive component has $h_1+h_2=2$, which gives $G_\parallel=2\pi\sqrt2/a=g$. The vector $(1,1,1)$ is of this kind. Its diamond structure factor is $4(1+e^{3\pi i/2})=4(1-i)$, which is not zero. The first harmonic is therefore present in the crystal potential.

### How strong and how wide is the resonance?

Take an ion held 1.0 Å from one row. Over the path used below, the row's repulsion would move it outward by about 0.08 Å. I ignore this, which somewhat overstates the coupling. I describe each silicon atom by the Molière potential

$$v(r)=\frac{Z_{\rm Si}e^2}{r}\sum_i\alpha_i e^{-\kappa_i r},$$

with $\alpha_i=(0.10,\,0.55,\,0.35)$, $\kappa_i=(6,\,1.2,\,0.3)/a_s$ and screening length $a_s=0.194$ Å. Here $e^2$ is in Gaussian form.

The Fourier integral over one period of the sum over atoms unfolds into an integral over all $z$, because $e^{-ikgnd}=1$. For one screened term, start from

$$(\nabla^2-\kappa^2)\frac{e^{-\kappa r}}r=-4\pi\delta^3(\mathbf r).$$

Transforming in $z$ with wavenumber $q$ leaves

$$(\nabla_\perp^2-\kappa^2-q^2)F=-4\pi\delta^2(\boldsymbol\rho).$$

The decaying solution is $F=2K_0(\rho\sqrt{\kappa^2+q^2})$. Its behaviour $-2\ln\rho$ near the row supplies the correct delta function. Hence

$$V_k=\frac{2Z_{\rm Si}e^2}{d}\sum_i\alpha_iK_0\!\left(\rho\sqrt{\kappa_i^2+k^2g^2}\right),$$

which gives $V_1=3.14$ eV at $\rho=1.0$ Å. The Molière form is approximate at this distance: a Hartree–Fock silicon atom gives a $V_1$ about 12% smaller, which would lower the excitation probability found below from 0.44 to about 0.36.

The longitudinal field couples $1s$ to $2p_z$, and I first follow this transition alone. The angular factor of the dipole element is $1/\sqrt3$, and with lengths in Bohr radii $a_0$ the radial factor is

$$\frac{2Z^4}{\sqrt{24}}\int_0^\infty r^4e^{-3Zr/2}dr=\frac{Z^4}{\sqrt6}\,24\left(\frac{2}{3Z}\right)^5=\frac{256}{81\sqrt6\,Z}.$$

So $z_{12}=0.745\,a_0/Z=0.0563$ Å. The coupling is $\hbar\Omega\sin\omega\tau$, with

$$\hbar\Omega=2gV_1z_{12}=0.578\ \text{eV}.$$

Let $a_1,a_2$ be the amplitudes of $1s$ and $2p_z$ with their free phases removed. At resonance,

$$i\dot a_1=\Omega\sin(\omega\tau)e^{-i\omega\tau}a_2,\qquad i\dot a_2=\Omega\sin(\omega\tau)e^{i\omega\tau}a_1 .$$

Write $\sin\omega\tau=(e^{i\omega\tau}-e^{-i\omega\tau})/2i$ and drop the terms oscillating at $2\omega$, which is justified for $\hbar\Omega\ll\Delta E$. Then $\dot a_1=-\tfrac12\Omega a_2$ and $\dot a_2=\tfrac12\Omega a_1$. Starting in $1s$,

$$P_{2p_z}=\sin^2(\Omega\tau/2).$$

Over 200 spacings, or 76.8 nm, $c\tau=768/0.15486=4959$ Å. This gives $\Omega\tau/2=0.726$ and $P=0.44$.

This is not the total excitation. The transverse field oscillates at the same frequency with about 1.7 times the amplitude, and it couples $1s$ to $2p_x$. If the $n=2$ levels stayed degenerate, the two couplings would add in quadrature and the total would be $\sin^2(0.726\sqrt{1+1.7^2})=0.98$. The static row field, discussed below, largely separates the two transitions.

I also integrated the two-state equation numerically over a range of beam energies, keeping the rapid terms and the sum over individual atoms. The maximum is again 0.44 and lies at 11.10 MeV per nucleon. The full width at half maximum is 0.096 MeV per nucleon.

The width follows from the finite number $N$ of atoms. For weak driving at detuning $\delta$, $P$ is proportional to $[\sin(\delta\tau/2)/(\delta\tau/2)]^2$, which falls to one half at $\delta\tau/2=1.392$. Since $\tau=2\pi N/\omega$, the full relative width in frequency is $2\times1.392/(\pi N)=0.0044$ for $N=200$. Differentiating the energy formula gives

$$d\!\left(\frac TA\right)=\frac{Mc^2}{A}\frac{(\gamma\beta)^2}{\gamma}\,\frac{d\omega}{\omega}=22.1\ \text{MeV}\times\frac{d\omega}{\omega},$$

so the weak-driving estimate is 0.098 MeV per nucleon, close to the integrated width.

### How good is "unperturbed"?

The same derivative shows that a 1 eV change in transition energy moves the resonance by 0.044 MeV per nucleon.

**Fine structure.** The Dirac levels, less the electron rest energy, are

$$E_{nj}=m_ec^2\left\{\left[1+\left(\frac{Z\alpha}{n-\delta_j}\right)^2\right]^{-1/2}-1\right\},$$

with $\delta_j=j+\tfrac12-\sqrt{(j+\tfrac12)^2-(Z\alpha)^2}$. Multiplied by $\mu$, they give transition energies of 500.29 eV to $2p_{1/2}$ and 500.40 eV to $2p_{3/2}$. The latter raises the resonance by 0.018 MeV per nucleon. Radiative shifts are of the order of $\alpha^3Z^4E_h=0.025$ eV, a few hundredths of an electronvolt.

**The static row field.** The $k=0$ term does not oscillate, but it shifts the levels. In the ion's frame the electron's energy in it is $U=-\gamma V_0(\rho)$, and the field is 15 V/Å at 1.0 Å. With $x$ pointing away from the row, I expanded

$$U\simeq U_0+U'x+\tfrac12U''x^2+\tfrac12\frac{U'}{\rho}y^2$$

and diagonalized it within the four $n=2$ states, subtracting the first-order $1s$ shift. The transition energies change by $-4.6$, $-0.3$, $+0.2$ and $+2.4$ eV. The outer two belong to mixtures of $2s$ and $2p_x$; the shift of $-0.3$ eV belongs to $2p_z$.

The outer levels move the resonance by $-0.20$ and $+0.11$ MeV per nucleon, comparable with the line width above or larger. The $2p_z$ resonance moves by $-0.013$ MeV per nucleon. The two-state calculation leaves out the mixed levels, which the transverse oscillating field can excite through their $2p_x$ part. Their lines, on either side of the $2p_z$ line, are of comparable strength. These shifts are estimates: the root-mean-square radius of $2s$, $\sqrt{42}\,a_0/Z\approx0.49$ Å, is half the distance to the row, so the expansion is crude. With the full row potential and higher levels included, the four shifts become about $-5.8$, $-0.4$, $+0.2$ and $+2.6$ eV, and the $2p_z$ resonance moves by about $-0.02$ MeV per nucleon.

**The wake.** The ion polarizes the valence electrons behind it. Dividing the stopping force from four valence electrons per atom by the ion charge $q=6$ gives the estimate

$$F_w\simeq\frac{4\pi q n_ve^4}{m_ev^2}\ln\frac{2m_ev^2}{\hbar\omega_p}.$$

Here $n_v$ is the valence density and $\hbar\omega_p=16.6$ eV. The result is 1.9 V/Å. Acting alone, and if it were uniform across the ion, this field would give a linear Stark shift $3F_wa_0/Z$ of about 0.4 eV. The actual shift is smaller, because the short-wavelength part of the wake partly averages out over the orbital. The field points opposite to the motion, so it lies along the $z$ axis and mixes $2s$ with $2p_z$.

**Direction.** For a beam tilted by a small angle $\theta$, the frequency is $\gamma\mathbf v\cdot\mathbf G$. The vector $(1,1,1)$ has a transverse component 0.707 times its axial one, so for this component of the potential the relative change can reach $0.707\,\theta$. The Lindhard critical angle $\sqrt{2qZ_{\rm Si}e^2/(Td)}$ is 2.0 mrad here, and a tilt of that size moves this component's resonance by up to about 0.03 MeV per nucleon, up or down according to its direction. Some other vectors of the same harmonic have larger transverse parts and can move further: for $(2,0,2)$ the ratio is 1.73. A tilt can therefore split the line as well as shift it.

### Compared with a real silicon crystal

The row spacing is that of real silicon, but 77 nm is a thin crystal, chosen to keep the example simple. The Bethe formula for a random path, with a rough mean excitation energy of 173 eV, gives a loss of 1.5 keV per nucleon over this length, well below the line width. A classical estimate of collisions with the valence electrons, treating the ion's electron as initially at rest, gives about 0.8 µm as the mean path before a $2p$ electron is knocked off. Its orbital motion shortens this path. The two-state formula with constant coupling fails sooner, because the ion does not stay at 1.0 Å. Under a constant force the outward displacement grows as the square of the path, so 0.08 Å over 77 nm becomes about 0.5 Å over 200 nm, and $V_1$ falls steeply with distance.

Heat matters less. For a rough thermal amplitude of 0.075 Å along the row, averaging over Gaussian displacements in that direction alone multiplies $V_1$ by $e^{-g^2u^2/2}=0.99$. Displacements across the row act the other way, because $\nabla_\perp^2V_1>0$ at the ion. A rough expansion coefficient of $2.6\times10^{-6}$ per K moves the resonance by 0.006 MeV per nucleon for a 100 K rise.

Of the shifts estimated here, the static field's is the largest. It depends on the ion's position and on the neighbouring rows, which the single-row estimates leave out. In silicon the $\langle110\rangle$ rows come in pairs $a/4=1.36$ Å apart, displaced by half a period along the axis, so the partner row changes both the static field and the first harmonic at the ion. The value of 11.1 MeV per nucleon is thus the resonance for free-ion levels; it does not predict the shape or exact centre of a measured line.
